# The helicon dispersion relation from two derivations: test program

```python
# Result under test: helicon waves in a uniform magnetized plasma obey
#     K * k = mu0 * e * n * omega / B0
# K: total wavenumber, k: wavenumber along the static field B0 (z axis),
# n: electron density, omega: angular frequency, T: transverse wavenumber,
# with K^2 = k^2 + T^2. Massless cold electrons, immobile ions,
# no collisions, no displacement current. SI units inside the program.
# Fields vary as exp(i k z - i omega t).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import jv, jvp, wofz

mu0, eps0, c = const.mu_0, const.epsilon_0, const.c
e, me = const.e, const.m_e

# ---------- inputs of the example (rough typical values) ----------
frequency = 13.56e6
omega = 2 * np.pi * frequency
B0 = 0.020
radius = 0.05
axial_wavelength = 0.20
k = 2 * np.pi / axial_wavelength
temperature_eV = 3.0
collision_rate = 3.0e7
ion_mass = 40 * const.atomic_mass


# ---------- cylinder mode with azimuthal number 1 ----------
def wall_function(x):
    """Proportional to the radial wave field at the wall, x = T * radius."""
    total = np.sqrt(x**2 + (k * radius)**2)
    return total * jv(1, x) + k * radius * x * jvp(1, x)


assert np.all(wall_function(np.linspace(0.01, 1.84, 400)) > 0)
x_wall = brentq(wall_function, 1.84, 3.83, xtol=1e-13)
T = x_wall / radius
K = np.hypot(k, T)
density = K * k * B0 / (mu0 * e * omega)


# ---------- test: massless-electron equations as an eigenproblem ----------
def cross_matrix(a):
    return np.array([[0, -a[2], a[1]], [a[2], 0, -a[0]], [-a[1], a[0], 0]])


def massless_modes(wavevector):
    """Eigenfrequencies and wave fields from Ampere, force balance, Faraday."""
    curl_matrix = 1j * cross_matrix(wavevector)
    current = curl_matrix / mu0
    electric = -cross_matrix(np.array([0, 0, B0])) @ current / (e * density)
    values, vectors = np.linalg.eig(cross_matrix(wavevector) @ electric)
    order = np.argsort(values.real)
    return values[order], vectors[:, order], curl_matrix


for wavevector in np.array([[54., 0, 31.], [20., -70., 45.],
                            [-35., 12., -60.], [0., 0., 40.]]):
    values, vectors, curl_matrix = massless_modes(wavevector)
    size = np.linalg.norm(wavevector)
    expected = size * abs(wavevector[2]) * B0 / (mu0 * e * density)
    assert np.allclose(values, [-expected, 0, expected],
                       rtol=1e-8, atol=1e-6 * expected)
    field = vectors[:, 2]
    assert np.allclose(curl_matrix @ field,
                       np.sign(wavevector[2]) * size * field,
                       atol=1e-7 * size)
# The last wave vector lies along B0: the field turns in the electron sense.
assert abs(field[1] / field[0] - 1j) < 1e-7


# ---------- test: cylinder fields by finite-difference curls ----------
def wave_field(point):
    x, y, z = point
    r, theta = np.hypot(x, y), np.arctan2(y, x)
    bz, slope = jv(1, T * r), T * jvp(1, T * r)
    br = 1j / T**2 * (K * bz / r + k * slope)
    bt = -1 / T**2 * (k * bz / r + K * slope)
    cs, sn = np.cos(theta), np.sin(theta)
    return np.array([br * cs - bt * sn, br * sn + bt * cs, bz]) \
        * np.exp(1j * (theta + k * z))


def curl(function, point, step=2e-5):
    d = [(function(point + step * axis) - function(point - step * axis))
         / (2 * step) for axis in np.eye(3)]
    return np.array([d[1][2] - d[2][1], d[2][0] - d[0][2], d[0][1] - d[1][0]])


def electric_field(point):
    current = curl(wave_field, point) / mu0
    return np.cross(current, np.array([0, 0, B0])) / (e * density)


for point in np.array([[0.011, 0.007, 0.02], [-0.02, 0.03, 0.05],
                       [0.004, -0.041, 0.09]]):
    b = wave_field(point)
    scale = np.linalg.norm(b)
    assert np.linalg.norm(curl(wave_field, point) - K * b) < 1e-5 * K * scale
    faraday_error = curl(electric_field, point) - 1j * omega * b
    assert np.linalg.norm(faraday_error) < 1e-5 * omega * scale

angle = 0.7
radial = np.array([np.cos(angle), np.sin(angle), 0])
azimuthal = np.array([-np.sin(angle), np.cos(angle), 0])
wall_point = radius * radial + np.array([0, 0, 0.03])
wall_current = curl(wave_field, wall_point)
wall_electric = electric_field(wall_point)
inner_electric = electric_field(0.5 * radius * radial)
assert abs(wall_current @ radial) < 1e-5 * np.linalg.norm(wall_current)
assert abs(wall_electric @ azimuthal) < 1e-5 * np.linalg.norm(inner_electric)


# ---------- full cold dielectric tensor, effects switched on at will ----------
def dielectric(w, n, m_electron, m_ion, nu, vacuum, parallel_factor):
    """Elements S, D, P; vacuum = 1 keeps the displacement current."""
    S, D, P = vacuum + 0j, 0j, vacuum + 0j
    for charge, mass, rate, factor in ((-e, m_electron, nu, parallel_factor),
                                       (e, m_ion, 0.0, 1.0)):
        plasma2 = n * e**2 / (eps0 * mass)
        gyro = charge * B0 / mass
        shifted = w + 1j * rate
        S -= plasma2 * shifted / (w * (shifted**2 - gyro**2))
        D += gyro * plasma2 / (w * (shifted**2 - gyro**2))
        P -= factor * plasma2 / (w * shifted)
    return S, D, P


def total_wavenumbers(n=density, m_electron=me, m_ion=np.inf, nu=0.0,
                      vacuum=0.0, parallel_factor=1.0):
    """Both total wavenumbers at fixed omega and k, long wave first."""
    S, D, P = dielectric(omega, n, m_electron, m_ion, nu, vacuum,
                         parallel_factor)
    nz2 = (k * c / omega)**2
    A = S - nz2
    linear = A * (P + S) - D**2
    constant = P * (A**2 - D**2)
    root = np.sqrt(linear**2 - 4 * S * constant)
    denominator = max(linear + root, linear - root, key=abs)
    x_long = 2 * constant / denominator
    x_short = denominator / (2 * S)
    return [np.sqrt(k**2 + x * (omega / c)**2) for x in (x_long, x_short)]


# The tensor must approach the helicon relation linearly in electron mass.
errors = [abs(total_wavenumbers(m_electron=f * me)[0] / K - 1)
          for f in (1e-2, 1e-3)]
assert errors[1] < 1e-3 and abs(errors[0] / errors[1] - 10) < 0.2

# Electron inertia: relation, sum of roots and corrected density.
gyro_e = e * B0 / me
skin2 = me / (mu0 * density * e**2)
K_inertia, K_short = total_wavenumbers()
for q in (K_inertia, K_short):
    left, right = omega * (1 + q**2 * skin2), k * q * skin2 * gyro_e
    assert abs(left / right - 1) < 1e-7
assert abs((K_inertia + K_short) / (k * gyro_e / omega) - 1) < 1e-7
density_inertia = density - K**2 * me / (mu0 * e**2)
assert abs(total_wavenumbers(n=density_inertia)[0] / K - 1) < 1e-7

# Collisions enter through the inertial term only.
K_collision = total_wavenumbers(nu=collision_rate)[0]
left = omega + (omega + 1j * collision_rate) * K_collision**2 * skin2
assert abs(left / (k * K_collision * skin2 * gyro_e) - 1) < 1e-7

# Lower hybrid frequency at high density: ion and electron parts of S cancel.
hybrid = np.sqrt(gyro_e * e * B0 / ion_mass)
S_hybrid = dielectric(hybrid, density, me, ion_mass, 0.0, 0.0, 1.0)[0]
assert abs(S_hybrid) < 1e-8 * density * me / (eps0 * B0**2)

# ---------- thermal motion along B0 ----------
thermal_speed = np.sqrt(2 * temperature_eV * e / me)
zeta = omega / (k * thermal_speed)


def parallel_response(speed_ratio):
    """Kinetic over cold current along B0; velocity path below the pole."""
    s = np.linspace(-10, 10, 4001)
    t = s - 1j
    integrand = speed_ratio * t**2 * np.exp(-t**2) / (speed_ratio - t)
    return 2 / np.sqrt(np.pi) * np.sum(integrand) * (s[1] - s[0])


response = parallel_response(zeta)
Z = 1j * np.sqrt(np.pi) * wofz(zeta)
assert abs(response + 2 * zeta**2 * (1 + zeta * Z)) < 1e-9
assert abs(parallel_response(40.0) - 1) < 2e-3
K_thermal = total_wavenumbers(parallel_factor=response)[0]

# ---------- remaining neglected effects ----------
light = 1e-8 * me
K_ions = total_wavenumbers(m_electron=light, m_ion=ion_mass)[0]
K_displacement = total_wavenumbers(m_electron=light, vacuum=1.0)[0]
K_all = total_wavenumbers(m_ion=ion_mass, nu=collision_rate, vacuum=1.0)[0]
assert abs(K_all / K - 1) < 0.10
gyroradius = thermal_speed / gyro_e


def shift(q):
    return 100 * (q.real / K - 1)


def imaginary(q):
    return 100 * q.imag / q.real


print(f"frequency: {frequency/1e6:.2f} MHz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"static magnetic field: {B0*1e4:.0f} G")
print(f"column radius: {radius*100:.1f} cm")
print(f"axial wavelength: {axial_wavelength*100:.1f} cm")
print(f"electron temperature: {temperature_eV:.1f} eV")
print(f"collision frequency: {collision_rate:.1e} 1/s")
print(f"ion mass: {ion_mass/const.atomic_mass:.0f} u")
print(f"axial wavenumber k: {k/100:.4f} 1/cm")
print(f"wall root T*radius: {x_wall:.4f} (no unit)")
print(f"transverse wavenumber T: {T/100:.4f} 1/cm")
print(f"total wavenumber K: {K/100:.4f} 1/cm")
print(f"density from helicon relation: {density/1e6:.4e} 1/cm^3")
print(f"same density in SI: {density:.4e} 1/m^3")
print(f"largest k at this density: {np.sqrt(K*k)/100:.4f} 1/cm")
print(f"electron gyrofrequency/omega: {gyro_e/omega:.2f} (no unit)")
print(f"omega/lower hybrid frequency: {omega/hybrid:.2f} (no unit)")
print(f"skin depth delta: {np.sqrt(skin2)*1000:.3f} mm")
print(f"inertia parameter K^2 delta^2: {K**2*skin2:.4f} (no unit)")
print(f"density with inertia: {density_inertia/1e6:.4e} 1/cm^3")
print(f"density change by inertia: {100*(density_inertia/density-1):.2f} %")
print("Shifts of Re K at fixed density, omega and k:")
print(f"  electron inertia alone: {shift(K_inertia):.3f} %")
print(f"  ion motion alone: {shift(K_ions):.4f} %")
print(f"  displacement current alone: {shift(K_displacement):.5f} %")
print(f"  inertia and collisions: {shift(K_collision):.3f} %")
print(f"  inertia and thermal motion: {shift(K_thermal):.3f} %")
print(f"  all cold effects and collisions: {shift(K_all):.3f} %")
print(f"Im K/Re K, inertia and collisions: {imaginary(K_collision):.3f} %")
print(f"Im K/Re K, inertia and thermal: {imaginary(K_thermal):.4f} %")
print(f"Im K/Re K, all cold and collisions: {imaginary(K_all):.3f} %")
print(f"short-wave root for cold electrons, 2 pi/K: {2*np.pi/K_short.real*1000:.3f} mm")
print(f"phase speed/thermal speed: {zeta:.3f} (no unit)")
print(f"parallel response, real part: {response.real:.4f} (no unit)")
print(f"parallel response, imaginary part: {response.imag:.4f} (no unit)")
print(f"electron gyroradius: {gyroradius*1000:.3f} mm")
print(f"T times gyroradius: {T*gyroradius:.4f} (no unit)")
print("done: every assertion held")
```

Printed output:

```
frequency: 13.56 MHz
angular frequency: 8.5200e+07 rad/s
static magnetic field: 200 G
column radius: 5.0 cm
axial wavelength: 20.0 cm
electron temperature: 3.0 eV
collision frequency: 3.0e+07 1/s
ion mass: 40 u
axial wavenumber k: 0.3142 1/cm
wall root T*radius: 2.7370 (no unit)
transverse wavenumber T: 0.5474 1/cm
total wavenumber K: 0.6311 1/cm
density from helicon relation: 2.3118e+12 1/cm^3
same density in SI: 2.3118e+18 1/m^3
largest k at this density: 0.4453 1/cm
electron gyrofrequency/omega: 41.29 (no unit)
omega/lower hybrid frequency: 6.54 (no unit)
skin depth delta: 3.495 mm
inertia parameter K^2 delta^2: 0.0487 (no unit)
density with inertia: 2.1993e+12 1/cm^3
density change by inertia: -4.87 %
Shifts of Re K at fixed density, omega and k:
  electron inertia alone: 5.406 %
  ion motion alone: -0.0709 %
  displacement current alone: 0.00511 %
  inertia and collisions: 5.319 %
  inertia and thermal motion: 4.769 %
  all cold effects and collisions: 5.242 %
Im K/Re K, inertia and collisions: 2.010 %
Im K/Re K, inertia and thermal: 0.0701 %
Im K/Re K, all cold and collisions: 2.007 %
short-wave root for cold electrons, 2 pi/K: 5.106 mm
phase speed/thermal speed: 2.640 (no unit)
parallel response, real part: 1.3784 (no unit)
parallel response, imaginary part: -0.0613 (no unit)
electron gyroradius: 0.292 mm
T times gyroradius: 0.0160 (no unit)
done: every assertion held
```
